# How a bare substrate's ellipsometric ratio leaves its normal-incidence value: test program

```python
# Result under test: for a bare isotropic non-magnetic substrate,
#   rho = r_p / r_s = -1 + 2 theta^2 / N + O(theta^4),
# theta = incidence angle in radians, N = n - i k = substrate index divided
# by ambient index, time factor exp(+i omega t).
# (p, s, propagation direction) is right-handed for incident and reflected waves.
# Reference values come from solving continuity of tangential E and H directly.
import numpy as np
from scipy import constants as const


def tangential_fields(index, kx, direction):
    """Rows Ex, Ey, Hx, Hy; columns s and p; wave numbers in units of omega/c."""
    kz = direction * np.sqrt(complex(index)**2 - kx**2)
    k_vector = np.array([kx, 0, kz], dtype=complex)
    s_vector = np.array([0, 1, 0], dtype=complex)
    p_vector = np.cross(s_vector, k_vector) / index
    columns = []
    for electric in (s_vector, p_vector):
        magnetic = np.cross(k_vector, electric)
        columns.append([electric[0], electric[1], magnetic[0], magnetic[1]])
    return np.array(columns).T


def maxwell_reflection(theta, index, film=None, ambient=1.0):
    """Return r_s, r_p; film = (film index, thickness / vacuum wavelength)."""
    kx = ambient * np.sin(theta)
    inside = tangential_fields(index, kx, +1)
    if film is not None:
        film_index, thickness = film
        modes = np.hstack([tangential_fields(film_index, kx, +1),
                           tangential_fields(film_index, kx, -1)])
        phase = 2 * np.pi * thickness * np.sqrt(complex(film_index)**2 - kx**2)
        carry = np.exp(1j * phase * np.array([1, 1, -1, -1]))
        inside = modes @ (carry[:, None] * np.linalg.solve(modes, inside))
    incident = tangential_fields(ambient, kx, +1)
    reflected = tangential_fields(ambient, kx, -1)
    amplitudes = np.linalg.solve(np.hstack([reflected, -inside]), -incident)
    return amplitudes[0, 0], amplitudes[1, 1]


def maxwell_rho(theta, index, film=None, ambient=1.0):
    r_s, r_p = maxwell_reflection(theta, index, film, ambient)
    return r_p / r_s


def closed_rho(theta, index):
    T = np.sin(theta) * np.tan(theta) / np.sqrt(complex(index)**2 - np.sin(theta)**2)
    return -(1 - T) / (1 + T)


def index_from_rho(theta, rho):
    ratio = (1 - rho) / (1 + rho)
    return np.sin(theta) * np.sqrt(1 + np.tan(theta)**2 * ratio**2)


def quartic_coefficient(index):
    return 1 / (3 * index) - 2 / index**2 + 1 / index**3


def limit_at_zero(function, step):
    """Extrapolate an even function of the angle to zero angle."""
    return (4 * function(step / 2) - function(step)) / 3


def exponent(index, film=None):
    small = abs(1 + maxwell_rho(0.01, index, film))
    large = abs(1 + maxwell_rho(0.02, index, film))
    return np.log2(large / small)


def psi_delta(rho):
    return np.arctan(abs(rho)), np.angle(rho)


def half_void_index(index):
    """Bruggeman mixture of equal volumes of substrate and void."""
    eps = complex(index)**2
    mixed = ((1 + eps) + np.sqrt((1 + eps)**2 + 32 * eps)) / 8
    residual = (1 - mixed) / (1 + 2 * mixed) + (eps - mixed) / (eps + 2 * mixed)
    assert abs(residual) < 1e-10 and mixed.imag < 0
    return np.sqrt(mixed)


# General tests on dielectrics, an absorber and a metal-like index
for N in (1.5 + 0j, 3.9 - 0.02j, 0.2 - 3.4j, 1.3 - 2.0j):
    assert abs(maxwell_rho(0.0, N) + 1) < 1e-12
    assert abs(maxwell_rho(0.3, N) - maxwell_rho(-0.3, N)) < 1e-12
    assert abs(exponent(N) - 2) < 2e-3
    for angle in np.radians([5, 30, 60, 80]):
        rho_reference = maxwell_rho(angle, N)
        assert abs(rho_reference - closed_rho(angle, N)) < 1e-11
        assert abs(index_from_rho(angle, rho_reference) - N) < 1e-9
    quadratic = limit_at_zero(lambda t: (maxwell_rho(t, N) + 1) / t**2, 0.02)
    assert abs(quadratic * N / 2 - 1) < 1e-6
    quartic = limit_at_zero(
        lambda t: ((maxwell_rho(t, N) + 1) / t**2 - 2 / N) / t**2, 0.04)
    assert abs(quartic - quartic_coefficient(N)) < 1e-4
    rs0, rp0 = maxwell_reflection(0.0, N)
    s_change = limit_at_zero(
        lambda t: (maxwell_reflection(t, N)[0] / rs0 - 1) / t**2, 0.02)
    p_change = limit_at_zero(
        lambda t: (maxwell_reflection(t, N)[1] / rp0 - 1) / t**2, 0.02)
    assert abs(s_change * N - 1) < 1e-5
    assert abs(p_change * N + 1) < 1e-5

# In a denser ambient only the index ratio matters
ambient_index = 1.33
wet = limit_at_zero(
    lambda t: (maxwell_rho(t, 3.9 - 0.02j, ambient=ambient_index) + 1) / t**2, 0.02)
assert abs(wet * (3.9 - 0.02j) / (2 * ambient_index) - 1) < 1e-6

# Worked example: rough typical indices, air taken as vacuum
wavelength_nm = 633.0
photon_eV = const.h * const.c / (wavelength_nm * 1e-9) / const.e
rho_error = 1e-3
offset_deg, spread_deg = 0.1, 1.0
rough_nm = 1.0
thermo_optic, temperature_step = 4e-4, 10.0
print(f"wavelength {wavelength_nm:.0f} nm, photon energy {photon_eV:.3f} eV")
print(f"assumed error of rho {rho_error:.3f}; roughness {rough_nm:.1f} nm")
print(f"angle offset {offset_deg:.1f} deg; in-plane spread +/-{spread_deg:.1f} deg")

materials = (("silicon", 3.9 - 0.02j, 1.46, 2.0),
             ("gold", 0.2 - 3.4j, 1.50, 1.0))
for name, N, film_index, film_nm in materials:
    n, k = N.real, -N.imag
    size2 = abs(N)**2
    depth_nm = wavelength_nm / (4 * np.pi * k)
    print(f"{name}: N (rough) = {N:.2f}, r0 = {(N - 1) / (N + 1):.4f}")
    print(f"  2/N = {2 / N:.5f} per rad^2")
    print(f"  c4 = {quartic_coefficient(N):.5f} per rad^4")
    print(f"  intensity penetration depth {depth_nm:.1f} nm")

    # Small-angle laws for the two measured angles
    t = 0.03
    psi, delta = psi_delta(maxwell_rho(t, N))
    assert abs((np.pi / 4 - psi) / (t**2 * n / size2) - 1) < 2e-3
    assert abs((np.pi - delta) / (2 * t**2 * k / size2) - 1) < 2e-3

    for degrees in (5, 10, 20, 70):
        t = np.radians(degrees)
        rho = maxwell_rho(t, N)
        estimate = 2 * t**2 / N
        error = 100 * abs(estimate / (1 + rho) - 1)
        psi, delta = np.degrees(psi_delta(rho))
        psi_q = 45 - np.degrees(t**2 * n / size2)
        delta_q = 180 - np.degrees(2 * t**2 * k / size2)
        print(f"  {degrees} deg: 1+rho {1 + rho:.6f}, quadratic {estimate:.6f},"
              f" error {error:.2f} %")
        print(f"    Psi {psi:.3f} (quadratic {psi_q:.3f}) deg,"
              f" Delta {delta:.4f} ({delta_q:.4f}) deg")

    t = np.radians(10)
    rho = maxwell_rho(t, N)
    print(f"  N from 2 theta^2/(1+rho) at 10 deg: {2 * t**2 / (1 + rho):.4f}")
    tiny = 1e-6
    magnified = abs(index_from_rho(t, rho + tiny) / N - 1)
    assert abs(magnified * abs(1 + rho) / tiny - 1) < 0.03
    index_errors = []
    for degrees in (10, 70):
        a = np.radians(degrees)
        shifted = index_from_rho(a, maxwell_rho(a, N) + rho_error)
        index_errors.append(100 * abs(shifted / N - 1))
    assert index_errors[0] > index_errors[1]
    print(f"  index error from rho error: {index_errors[0]:.2f} % at 10 deg,"
          f" {index_errors[1]:.2f} % at 70 deg")

    # Effects left out of the bare-substrate model, as changes of 1+rho at 10 deg
    film = (film_index, film_nm / wavelength_nm)
    film_coefficient = limit_at_zero(
        lambda a: (maxwell_rho(a, N, film) + 1) / a**2, 0.02)
    assert abs(maxwell_rho(0.0, N, film) + 1) < 1e-12
    assert abs(exponent(N, film) - 2) < 2e-3
    assert abs(film_coefficient * N / 2 - 1) > 1e-3
    rough_film = (half_void_index(N), rough_nm / wavelength_nm)
    rho_film = maxwell_rho(t, N, film)
    rho_rough = maxwell_rho(t, N, rough_film)
    rho_offset = maxwell_rho(t + np.radians(offset_deg), N)
    spread = np.radians(spread_deg)
    rho_spread = (maxwell_rho(t - spread, N) + maxwell_rho(t + spread, N)) / 2
    changes = [100 * abs((value - rho) / (1 + rho))
               for value in (rho_film, rho_rough, rho_offset, rho_spread)]
    print(f"  film {film_nm:.1f} nm, index {film_index:.2f}:"
          f" coefficient {film_coefficient:.5f} per rad^2")
    print(f"  apparent N with film at 10 deg: {index_from_rho(t, rho_film):.4f}")
    print(f"  change of 1+rho: film {changes[0]:.2f} %, roughness {changes[1]:.2f} %")
    print(f"  change of 1+rho: offset {changes[2]:.2f} %, spread {changes[3]:.2f} %")
    if name == "silicon":
        rho_warm = maxwell_rho(t, N + thermo_optic * temperature_step)
        warm_change = 100 * abs((rho_warm - rho) / (1 + rho))
        print(f"  rough dn/dT {thermo_optic:.1e} per K, step {temperature_step:.0f} K:"
              f" change {warm_change:.3f} %")

print("ALL CHECKS PASSED")
```

Running it gives:

```
wavelength 633 nm, photon energy 1.959 eV
assumed error of rho 0.001; roughness 1.0 nm
angle offset 0.1 deg; in-plane spread +/-1.0 deg
silicon: N (rough) = 3.90-0.02j, r0 = 0.5918-0.0017j
  2/N = 0.51281+0.00263j per rad^2
  c4 = -0.02916-0.00065j per rad^4
  intensity penetration depth 2518.6 nm
  5 deg: 1+rho 0.003904+0.000020j, quadratic 0.003905+0.000020j, error 0.04 %
    Psi 44.888 (quadratic 44.888) deg, Delta 179.9989 (179.9989) deg
  10 deg: 1+rho 0.015595+0.000080j, quadratic 0.015621+0.000080j, error 0.17 %
    Psi 44.550 (quadratic 44.552) deg, Delta 179.9954 (179.9954) deg
  20 deg: 1+rho 0.062094+0.000311j, quadratic 0.062484+0.000320j, error 0.63 %
    Psi 43.165 (quadratic 43.210) deg, Delta 179.9810 (179.9816) deg
  70 deg: 1+rho 0.810995+0.002625j, quadratic 0.765429+0.003925j, error 5.62 %
    Psi 10.704 (quadratic 23.072) deg, Delta 179.2043 (179.7751) deg
  N from 2 theta^2/(1+rho) at 10 deg: 3.9066-0.0199j
  index error from rho error: 6.06 % at 10 deg, 0.20 % at 70 deg
  film 2.0 nm, index 1.46: coefficient 0.51285+0.02203j per rad^2
  apparent N with film at 10 deg: 3.8926-0.1671j
  change of 1+rho: film 3.76 %, roughness 2.16 %
  change of 1+rho: offset 2.01 %, spread 0.99 %
  rough dn/dT 4.0e-04 per K, step 10 K: change 0.102 %
gold: N (rough) = 0.20-3.40j, r0 = 0.8154-0.5231j
  2/N = 0.03448+0.58621j per rad^2
  c4 = 0.17253+0.05257j per rad^4
  intensity penetration depth 14.8 nm
  5 deg: 1+rho 0.000273+0.004467j, quadratic 0.000263+0.004464j, error 0.23 %
    Psi 44.992 (quadratic 44.992) deg, Delta 179.7440 (179.7442) deg
  10 deg: 1+rho 0.001212+0.017906j, quadratic 0.001050+0.017857j, error 0.94 %
    Psi 44.970 (quadratic 44.970) deg, Delta 178.9729 (178.9769) deg
  20 deg: 1+rho 0.006836+0.072213j, quadratic 0.004202+0.071428j, error 3.79 %
    Psi 44.879 (quadratic 44.880) deg, Delta 175.8413 (175.9075) deg
  70 deg: 1+rho 0.711411+0.904350j, quadratic 0.051470+0.874987j, error 57.41 %
    Psi 43.510 (quadratic 43.525) deg, Delta 107.6985 (129.8669) deg
  N from 2 theta^2/(1+rho) at 10 deg: 0.2292-3.3869j
  index error from rho error: 5.56 % at 10 deg, 0.12 % at 70 deg
  film 1.0 nm, index 1.50: coefficient 0.03460+0.59833j per rad^2
  apparent N with film at 10 deg: 0.1927-3.3314j
  change of 1+rho: film 2.06 %, roughness 3.41 %
  change of 1+rho: offset 2.02 %, spread 1.02 %
ALL CHECKS PASSED
```
